# Why Weak-Coupling Fröhlich Mobility Varies Inversely with Phonon Occupation: verification in Python

```python
"""Low-temperature Frohlich mobility in the out-scattering approximation.

Result under test: mu = e/(2 alpha omega m N) * (1 + 5 theta/12 + ...),
N = phonon occupation, theta = kT/(hbar omega), alpha = Frohlich coupling,
m = band mass.  The full linearized Boltzmann equation has the same leading
term and the first correction 55 theta/36.
Scaled units: energy hbar*omega, rate 2*alpha*omega, speed sqrt(2 hbar omega/m),
mobility e/(2 alpha omega m).  GaN parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.special import gamma

e, hbar, kB = const.e, const.hbar, const.k
eps0, m0 = const.epsilon_0, const.m_e

# Rough GaN inputs
mass_ratio, phonon_meV = 0.20, 92.0
eps_inf, eps_static = 5.3, 9.5
gap_eV, deformation_eV = 3.4, 8.5
elastic_GPa, piezo_K2 = 380.0, 0.02
density_cm3 = 1e16
T_main = 150.0

m = mass_ratio * m0
E_ph = phonon_meV * 1e-3 * e
omega = E_ph / hbar
k_ph = np.sqrt(2 * m * E_ph) / hbar
inv_eps = 1 / eps_inf - 1 / eps_static
alpha = e**2 / (4*np.pi*eps0*hbar) * np.sqrt(m / (2*E_ph)) * inv_eps
rate_unit = 2 * alpha * omega
mobility_unit = e / (m * rate_unit) * 1e4  # cm2/Vs


def gauss01(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (x + 1) / 2, w / 2


S, WS = gauss01(120)
Q, WQ = gauss01(200)
COS, WCOS = 2 * Q - 1, 2 * WQ
LEVELS = 12


def occupation(theta):
    return 1 / np.expm1(1 / theta)


def absorption(x, N):
    return N * np.arcsinh(np.sqrt(x)) / np.sqrt(x)


def emission(x, N):
    return (N + 1) * np.arccosh(np.sqrt(np.maximum(x, 1))) / np.sqrt(x)


def mean_cosine(x1, x2):
    """Mean scattering cosine for the 1/q^2 polar weight."""
    a = (x1 + x2)[..., None]
    b = 2 * np.sqrt(x1 * x2)[..., None]
    weight = WCOS / (a - b * COS)
    return (weight * COS).sum(-1) / weight.sum(-1)


def displacement(x_start, N, emission_scale=1.0):
    """Mean displacement along initial velocity, on the energy ladder."""
    x = np.asarray(x_start)[:, None] + np.arange(LEVELS)
    up = absorption(x, N)
    down = emission_scale * emission(x, N)
    cosine = mean_cosine(x[:, :-1], x[:, 1:])
    matrix = np.zeros((len(x), LEVELS, LEVELS))
    for n in range(LEVELS):
        matrix[:, n, n] = up[:, n] + down[:, n]
        if n + 1 < LEVELS:
            matrix[:, n, n + 1] = -up[:, n] * cosine[:, n]
        if n > 0:
            matrix[:, n, n - 1] = -down[:, n] * cosine[:, n - 1]
    return np.linalg.solve(matrix, np.sqrt(x)[..., None])[..., 0]


def scaled_mobility(theta, full=False, emission_scale=1.0,
                    polar=1.0, extra_rate=None):
    """Thermal average; full=True includes all in-scattering."""
    N = occupation(theta)
    x = S[:, None]**2 + np.arange(LEVELS)
    if full:
        path = displacement(S**2, N)
    else:
        rate = polar * (absorption(x, N) + emission_scale * emission(x, N))
        if extra_rate is not None:
            rate = rate + extra_rate(x)
        path = np.sqrt(x) / rate
    weight = (2 * S * WS)[:, None] * np.sqrt(x) * np.exp(-x / theta)
    norm = gamma(1.5) * theta**1.5
    return 2 / (3 * theta) * (weight * np.sqrt(x) * path).sum() / norm


def golden_rule(x, sign):
    """Rate in 1/s per occupation factor; sign +1 absorbs, -1 emits.
    Energy delta function replaced by a Gaussian of width 0.01 E_ph."""
    width = 0.01
    dq, dc = 3.0 / 1500, 2.0 / 2000
    q = (np.arange(1500) + 0.5) * dq
    c = -1 + (np.arange(2000) + 0.5) * dc
    k = np.sqrt(x)
    mismatch = q[:, None]**2 + sign*2*k*q[:, None]*c[None, :] - sign
    delta = np.exp(-mismatch**2/(2*width**2)) / (width*np.sqrt(2*np.pi))
    # the q^2 of the volume element cancels the 1/q^2 of the matrix element
    integral = delta.sum() * dq * dc * k_ph / E_ph
    coupling = e**2 * E_ph * inv_eps / (2 * eps0)
    return 2*np.pi/hbar * coupling * 2*np.pi/(2*np.pi)**3 * integral


# Rates from the wavevector integral
x_abs, x_em = 0.2, 1.44
abs_num = golden_rule(x_abs, +1)
em_num = golden_rule(x_em, -1)
abs_formula = rate_unit * absorption(x_abs, 1.0)
em_formula = rate_unit * emission(x_em, 0.0)
assert abs(abs_num / abs_formula - 1) < 2e-3  # finite Gaussian width
assert abs(em_num / em_formula - 1) < 2e-3

# First corrections, extrapolated to theta = 0


def first_coefficient(full):
    def reduced(theta):
        value = scaled_mobility(theta, full=full) * occupation(theta)
        return (value - 1) / theta
    return 2 * reduced(0.02) - reduced(0.04)


coef_out = first_coefficient(False)
coef_full = first_coefficient(True)
assert abs(coef_out - 5 / 12) < 0.01   # remaining order theta^2
assert abs(coef_full - 55 / 36) < 0.02

# Logarithmic slope of mobility against occupation
th, h = 0.02, 2e-5
d_ln_mu = np.log(scaled_mobility(th + h) / scaled_mobility(th - h))
d_ln_N = np.log(occupation(th + h) / occupation(th - h))
slope_coef = (1 + d_ln_mu / d_ln_N) / th**2
assert abs(slope_coef - 5 / 12) < 0.05  # next term is of order theta

# What emission does and does not control
theta = kB * T_main / E_ph
N = occupation(theta)
mu_out = scaled_mobility(theta)
slow_change = scaled_mobility(theta, emission_scale=0.1) / mu_out - 1
fast_change = scaled_mobility(theta, emission_scale=10) / mu_out - 1
assert abs(slow_change) < 0.01 and abs(fast_change) < 0.01
x_th = np.array([1.5 * theta])
path_1 = displacement(x_th, N)[0, 0]
path_slow = displacement(x_th, N, 0.01)[0, 0] / path_1
path_fast = displacement(x_th, N, 10.0)[0, 0] / path_1
assert path_slow > 1.05
assert abs(path_fast - 1) < 0.005
cos_th = mean_cosine(x_th, x_th + 1)[0]
t_abs = 1 / (rate_unit * absorption(x_th[0], N))
t_em = 1 / (rate_unit * emission(x_th[0] + 1, N))
assert t_em < 0.01 * t_abs

# Neglected elastic channels, from their squared matrix elements times volume
n_si = density_cm3 * 1e6
eps_s = eps_static * eps0
D, c_l = deformation_eV * e, elastic_GPa * 1e9


def elastic_rate(x, strength):
    k = k_ph * np.sqrt(x)
    q = 2 * k[..., None] * Q
    angular = (8 * Q**3 * strength(q) * WQ).sum(-1)
    return m * k / (2 * np.pi * hbar**3) * angular / rate_unit


def channels(T):
    kT = kB * T
    qD2 = n_si * e**2 / (eps_s * kT)
    return {
        "acoustic": lambda q: D**2 * kT / c_l + 0 * q,
        "piezoelectric": lambda q: e**2 * piezo_K2 * kT / (eps_s * q**2),
        "impurity": lambda q: n_si * (e**2 / (eps_s * (q**2 + qD2)))**2,
    }


def other_mobilities(T):
    th_T = kB * T / E_ph
    group = channels(T)
    result = {}
    for name, strength in group.items():
        result[name] = mobility_unit * scaled_mobility(
            th_T, polar=0.0,
            extra_rate=lambda x, s=strength: elastic_rate(x, s))
    result["combined with LO"] = mobility_unit * scaled_mobility(
        th_T, extra_rate=lambda x: sum(
            elastic_rate(x, s) for s in group.values()))
    return result


others = other_mobilities(T_main)
kT = kB * T_main
acoustic_formula = 1e4 * (2*np.sqrt(2*np.pi)*e*hbar**4*c_l
                          / (3*m**2.5*kT**1.5*D**2))
piezo_formula = 1e4 * (16*np.sqrt(2*np.pi)*hbar**2*eps_s
                       / (3*e*piezo_K2*m**1.5*np.sqrt(kT)))
assert abs(others["acoustic"] / acoustic_formula - 1) < 2e-3
assert abs(others["piezoelectric"] / piezo_formula - 1) < 2e-3

# Printed results
print(f"GaN rough: mass {mass_ratio:.2f} m0, phonon {phonon_meV:.0f} meV")
print(f"permittivities: high {eps_inf:.1f}, static {eps_static:.1f}")
print(f"Frohlich alpha {alpha:.3f}")
print(f"omega {omega:.3e} 1/s; 2 alpha omega {rate_unit:.3e} 1/s")
print(f"mobility unit e/(2 alpha omega m) {mobility_unit:.2f} cm2/Vs")
print(f"absorption/N at E=0.20 phonon: integral {abs_num:.4e} 1/s")
print(f"  formula {abs_formula:.4e} 1/s")
print(f"emission/(N+1) at E=1.44 phonon: integral {em_num:.4e} 1/s")
print(f"  formula {em_formula:.4e} 1/s")
print(f"theta coefficient, out-scattering {coef_out:.4f}; 5/12={5/12:.4f}")
print(f"theta coefficient, full Boltzmann {coef_full:.4f}; 55/36={55/36:.4f}")
print(f"(1+slope)/theta^2 at theta=0.02: {slope_coef:.4f}")
print("T(K) theta N; mobility leading, out-scattering, full (cm2/Vs)")
for T in (100.0, 150.0, 200.0, 300.0, 450.0):
    t = kB * T / E_ph
    NT = occupation(t)
    lead = mobility_unit / NT
    out = mobility_unit * scaled_mobility(t)
    full = mobility_unit * scaled_mobility(t, full=True)
    print(f"{T:.0f} {t:.4f} {NT:.3e}; {lead:.4g}, {out:.4g}, {full:.4g}")
print(f"At {T_main:.0f} K: kT {kT/e*1e3:.2f} meV")
print(f"start energy 1.5 kT = {x_th[0]:.4f} phonon energies")
print(f"time to absorption {t_abs*1e12:.3f} ps")
print(f"time to following emission {t_em*1e12:.5f} ps")
print(f"mean cosine per event {cos_th:.4f}; per pair {cos_th**2:.4f}")
print(f"out-scattering mobility change, emission x0.1: {100*slow_change:.4f} %")
print(f"out-scattering mobility change, emission x10: {100*fast_change:.4f} %")
print(f"displacement ratio, emission x0.01: {path_slow:.4f}")
print(f"displacement ratio, emission x10: {path_fast:.5f}")
print(f"rough inputs: deformation {deformation_eV:.1f} eV, "
      f"elastic {elastic_GPa:.0f} GPa")
print(f"piezo K^2 {piezo_K2:.3f}; electrons=ions {density_cm3:.1e} cm^-3")
for T in (T_main, 300.0):
    for name, value in other_mobilities(T).items():
        print(f"{T:.0f} K mobility, {name}: {value:.4g} cm2/Vs")
Nc = 2 * (m * kT / (2 * np.pi * hbar**2))**1.5
plasma = hbar * np.sqrt(n_si * e**2 / (eps_inf * eps0 * m)) / e * 1e3
nonpar = 1.5 * phonon_meV * 1e-3 * (1 - mass_ratio)**2 / gap_eV
field = np.sqrt(2 * m * kT) / (e * t_abs) / 1e5
print(f"degeneracy n/Nc at {T_main:.0f} K: {n_si/Nc:.4f}")
print(f"plasma energy {plasma:.2f} meV")
print(f"gap {gap_eV:.1f} eV; nonparabolic rate change {100*nonpar:.1f} %")
print(f"polaron mass increase alpha/6: {100*alpha/6:.1f} %")
print(f"mobility change for 10 % heavier mass: {100*(1.1**-1.5-1):.1f} %")
print(f"excited-state broadening hbar/t_em {hbar/t_em/e*1e3:.1f} meV")
print(f"field for thermal momentum gain {field:.3f} kV/cm")
print("verified")
```

Output:

```
GaN rough: mass 0.20 m0, phonon 92 meV
permittivities: high 5.3, static 9.5
Frohlich alpha 0.454
omega 1.398e+14 1/s; 2 alpha omega 1.268e+14 1/s
mobility unit e/(2 alpha omega m) 69.34 cm2/Vs
absorption/N at E=0.20 phonon: integral 1.2294e+14 1/s
  formula 1.2293e+14 1/s
emission/(N+1) at E=1.44 phonon: integral 6.5772e+13 1/s
  formula 6.5773e+13 1/s
theta coefficient, out-scattering 0.4160; 5/12=0.4167
theta coefficient, full Boltzmann 1.5258; 55/36=1.5278
(1+slope)/theta^2 at theta=0.02: 0.3979
T(K) theta N; mobility leading, out-scattering, full (cm2/Vs)
100 0.0937 2.309e-05; 3.003e+06, 3.109e+06, 3.399e+06
150 0.1405 8.115e-04; 8.545e+04, 8.852e+04, 1.003e+05
200 0.1873 4.828e-03; 1.436e+04, 1.438e+04, 1.684e+04
300 0.2810 2.931e-02; 2366, 2043, 2582
450 0.4215 1.028e-01; 674.3, 459.2, 658.3
At 150 K: kT 12.93 meV
start energy 1.5 kT = 0.2107 phonon energies
time to absorption 10.040 ps
time to following emission 0.01951 ps
mean cosine per event 0.2817; per pair 0.0794
out-scattering mobility change, emission x0.1: 0.0417 %
out-scattering mobility change, emission x10: -0.0045 %
displacement ratio, emission x0.01: 1.1128
displacement ratio, emission x10: 0.99892
rough inputs: deformation 8.5 eV, elastic 380 GPa
piezo K^2 0.020; electrons=ions 1.0e+16 cm^-3
150 K mobility, acoustic: 5.081e+04 cm2/Vs
150 K mobility, piezoelectric: 1.103e+04 cm2/Vs
150 K mobility, impurity: 2.249e+04 cm2/Vs
150 K mobility, combined with LO: 5210 cm2/Vs
300 K mobility, acoustic: 1.797e+04 cm2/Vs
300 K mobility, piezoelectric: 7798 cm2/Vs
300 K mobility, impurity: 5.058e+04 cm2/Vs
300 K mobility, combined with LO: 1249 cm2/Vs
degeneracy n/Nc at 150 K: 0.0126
plasma energy 3.61 meV
gap 3.4 eV; nonparabolic rate change 2.6 %
polaron mass increase alpha/6: 7.6 %
mobility change for 10 % heavier mass: -13.3 %
excited-state broadening hbar/t_em 33.7 meV
field for thermal momentum gain 0.171 kV/cm
verified
```
